# Carrier Number and Its Fluctuation in a Nanometre-Scale Channel: a numerical check

```python
"""
Result under test: a channel of area A at mean sheet density n holds
Nbar = n*A carriers on average, and
  independent positions : Var N = Nbar                      (Poisson)
  independent fermions  : Var N = Nbar*(1-exp(-x))/x,  x = n/(D*kT)
  with a nearby gate    : 1/Var N = 1/Var_free + U/kT       (approximate)
D = g*m/(2*pi*hbar^2) is the density of states per area, g the degeneracy,
U = e^2/C the charging energy, C = eps*A/(4*pi*d) the Gaussian capacitance.
Internal units: nm and eV.
"""
import numpy as np
from scipy import constants as const

# ---------- inputs ----------
length_x, length_y = 10.0, 20.0          # nm
density_cm = 1e13                        # cm^-2
temperature = 300.0                      # K
degeneracy = 2
eps_gate, gate_distance = 4.0, 1.0       # dielectric constant, nm

# ---------- constants in eV and nm ----------
hbar2_over_m = const.hbar**2 / const.m_e / const.e * 1e18      # eV nm^2
e_squared = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
k_boltzmann = const.k / const.e                                # eV/K

# ---------- mean number and Poisson fluctuation ----------
nm2_per_cm2 = 1e14
density = density_cm / nm2_per_cm2       # nm^-2
area = length_x * length_y
mean_number = density * area
sigma_poisson = np.sqrt(mean_number)
target_relative = 0.10
area_for_target = 1 / (density * target_relative**2)

# ---------- test: random points counted in windows of a large sheet ----------
rng = np.random.default_rng(12345)
sheet_side = 200.0                       # nm
points = int(round(density * sheet_side**2))
windows = [(length_x, length_y), (25.0, 40.0)]
counts = [[], []]
for batch in range(16):
    px = rng.random((500, points)) * sheet_side
    py = rng.random((500, points)) * sheet_side
    for i, (wx, wy) in enumerate(windows):
        counts[i].append(np.sum((px < wx) & (py < wy), axis=1))
sampled = []
for i, (wx, wy) in enumerate(windows):
    c = np.concatenate(counts[i])
    expected = density * wx * wy
    fraction = wx * wy / sheet_side**2
    # tolerances are about four to five statistical standard errors
    assert abs(c.mean() - expected) < 5 * np.sqrt(expected / c.size)
    assert abs(c.var(ddof=1) / (expected * (1 - fraction)) - 1) < 0.07
    sampled.append((c.mean(), c.std(ddof=1)))

# ---------- independent fermions ----------
dos = degeneracy / (2 * np.pi * hbar2_over_m)     # eV^-1 nm^-2
fermi_energy = density / dos


def fermi_formula(temp):
    """Chemical potential (eV) and number variance from the closed formula."""
    kt = k_boltzmann * temp
    x = density / (dos * kt)
    return kt * np.log(np.expm1(x)), mean_number * (1 - np.exp(-x)) / x


def mode_occupations(mu, temp):
    """Mean occupations of the periodic channel modes, one spin."""
    j = np.arange(-90, 91)
    kx = 2 * np.pi * j / length_x
    ky = 2 * np.pi * j / length_y
    energy = 0.5 * hbar2_over_m * (kx[:, None]**2 + ky[None, :]**2)
    arg = np.clip((energy - mu) / (k_boltzmann * temp), -700, 700)
    return (1 / (np.exp(arg) + 1)).ravel()


mode_results = {}
for temp in (temperature, 3000.0):
    mu, variance = fermi_formula(temp)
    f = mode_occupations(mu, temp)
    mode_mean = degeneracy * f.sum()
    mode_variance = degeneracy * np.sum(f * (1 - f))
    # small differences remain because the channel modes are discrete
    assert abs(mode_mean / mean_number - 1) < 5e-3
    assert abs(mode_variance / variance - 1) < 5e-3
    mode_results[temp] = (mode_mean, mode_variance, variance)

kt = k_boltzmann * temperature
x_deg = fermi_energy / kt
mu_300, var_fermi = fermi_formula(temperature)

# ---------- charging energy of the gated channel ----------
capacitance = eps_gate * area / (4 * np.pi * gate_distance)    # nm
charging = e_squared / capacitance                             # eV
var_gated = 1 / (1 / var_fermi + charging / kt)

# full number distribution of the free fermions, built mode by mode
occupations = mode_occupations(mu_300, temperature)
occupations = occupations[occupations > 1e-14]
free_prob = np.zeros(121)
free_prob[0] = 1.0
for f in np.repeat(occupations, degeneracy):
    shifted = np.concatenate(([0.0], free_prob[:-1]))
    free_prob = (1 - f) * free_prob + f * shifted
numbers = np.arange(free_prob.size)
assert abs(free_prob.sum() - 1) < 1e-9


def gated_moments(u_over_kt):
    """Mean and variance from the explicit sum over integer numbers."""
    w = free_prob * np.exp(-0.5 * u_over_kt * (numbers - mean_number)**2)
    w /= w.sum()
    avg = np.sum(w * numbers)
    return avg, np.sum(w * (numbers - avg)**2)


for ratio in (0.1, charging / kt):
    avg, direct = gated_moments(ratio)
    rule = 1 / (1 / var_fermi + ratio)
    # the rule treats the free distribution as Gaussian
    assert abs(avg - mean_number) < 0.3
    assert abs(direct / rule - 1) < 0.03
gated_mean, gated_var = gated_moments(charging / kt)

# ---------- output ----------
print(f"channel sides: {length_x:.0f} nm x {length_y:.0f} nm")
print(f"channel area: {area:.0f} nm^2 = {area / nm2_per_cm2:.1e} cm^2")
print(f"density: {density_cm:.1e} cm^-2 = {density:.3f} nm^-2")
print(f"mean carrier number: {mean_number:.2f}")
print(f"density change per carrier: {nm2_per_cm2 / area:.2e} cm^-2")
print(f"Poisson standard deviation: {sigma_poisson:.3f} carriers")
print(f"Poisson relative fluctuation: {100 / sigma_poisson:.2f} %")
print(f"Poisson density fluctuation: "
      f"{sigma_poisson / area * nm2_per_cm2:.2e} cm^-2")
print(f"area for {100 * target_relative:.0f} % fluctuation: "
      f"{area_for_target:.0f} nm^2")
print(f"random-point sheet: side {sheet_side:.0f} nm, {points} points, "
      f"{c.size} trials")
for (wx, wy), (avg, dev) in zip(windows, sampled):
    print(f"sampled window {wx * wy:.0f} nm^2: mean {avg:.2f}, "
          f"standard deviation {dev:.2f} carriers")
print(f"temperature: {temperature:.0f} K, kT = {1e3 * kt:.2f} meV")
print(f"band degeneracy g: {degeneracy}, mass: free-electron mass")
print(f"density of states D: {dos:.4f} eV^-1 nm^-2")
print(f"Fermi energy n/D: {1e3 * fermi_energy:.2f} meV")
print(f"degeneracy ratio x: {x_deg:.4f}")
print(f"chemical potential: {1e3 * mu_300:.2f} meV")
print(f"fermion variance / Poisson variance: {var_fermi / mean_number:.4f}")
print(f"fermion variance: {var_fermi:.3f}")
print(f"fermion standard deviation: {np.sqrt(var_fermi):.3f} carriers")
print(f"fermion relative fluctuation: "
      f"{100 * np.sqrt(var_fermi) / mean_number:.2f} %")
for temp, (avg, var_sum, var_form) in mode_results.items():
    print(f"mode sum at {temp:.0f} K: mean {avg:.3f}, variance "
          f"{var_sum:.3f} (formula {var_form:.3f})")
print(f"gate: dielectric constant {eps_gate:.0f}, "
      f"distance {gate_distance:.0f} nm")
print(f"Gaussian capacitance: {capacitance:.2f} nm")
print(f"charging energy e^2/C: {1e3 * charging:.2f} meV")
print(f"charging energy / kT: {charging / kt:.4f}")
print(f"gated variance, rule: {var_gated:.4f}")
print(f"gated variance, explicit sum: {gated_var:.4f}")
print(f"gated mean, explicit sum: {gated_mean:.3f}")
print(f"gated standard deviation, rule: {np.sqrt(var_gated):.3f} carriers")
print(f"gated relative fluctuation: "
      f"{100 * np.sqrt(var_gated) / mean_number:.2f} %")
print("OK")
```

It prints:

```
channel sides: 10 nm x 20 nm
channel area: 200 nm^2 = 2.0e-12 cm^2
density: 1.0e+13 cm^-2 = 0.100 nm^-2
mean carrier number: 20.00
density change per carrier: 5.00e+11 cm^-2
Poisson standard deviation: 4.472 carriers
Poisson relative fluctuation: 22.36 %
Poisson density fluctuation: 2.24e+12 cm^-2
area for 10 % fluctuation: 1000 nm^2
random-point sheet: side 200 nm, 4000 points, 8000 trials
sampled window 200 nm^2: mean 19.97, standard deviation 4.45 carriers
sampled window 1000 nm^2: mean 99.91, standard deviation 9.87 carriers
temperature: 300 K, kT = 25.85 meV
band degeneracy g: 2, mass: free-electron mass
density of states D: 4.1773 eV^-1 nm^-2
Fermi energy n/D: 23.94 meV
degeneracy ratio x: 0.9260
chemical potential: 10.90 meV
fermion variance / Poisson variance: 0.6521
fermion variance: 13.042
fermion standard deviation: 3.611 carriers
fermion relative fluctuation: 18.06 %
mode sum at 300 K: mean 19.998, variance 13.034 (formula 13.042)
mode sum at 3000 K: mean 20.000, variance 19.102 (formula 19.102)
gate: dielectric constant 4, distance 1 nm
Gaussian capacitance: 63.66 nm
charging energy e^2/C: 22.62 meV
charging energy / kT: 0.8749
gated variance, rule: 1.0508
gated variance, explicit sum: 1.0519
gated mean, explicit sum: 19.985
gated standard deviation, rule: 1.025 carriers
gated relative fluctuation: 5.13 %
OK
```
